# The Optical Onset of an Organic Solid Is Not Its Transport Gap

A model organic crystal begins to absorb light at 2.293 eV, a wavelength of 541 nm. Putting a free electron and a free hole into the same crystal costs 3.000 eV, the photon energy at 413 nm. Yet absorption also promotes an electron and leaves a hole behind. Where do the missing 0.707 eV come from?

The crystal is a counter-example to the claim that absorption starts at the energy needed to make free carriers. Energies are in eV and lengths in nm, the natural units here, and the nuclei are held fixed until their relaxation is estimated.

## The crystal and its two gaps

Take a chain of molecules with spacing \(a=0.60\) nm. Each has one filled orbital H (the HOMO) and one empty orbital L (the LUMO), so the neutral crystal of \(N\) electrons has two electrons per molecule. The transport gap compares total energies with different electron numbers,

\[
E_g=E(N+1)+E(N-1)-2E(N),
\]

which is the cost of adding one electron plus that of removing one. An optical excitation compares two states with the same \(N\).

Let molecule \(i\) hold \(n_i\) electrons and carry the charge \(q_i=2-n_i\), in units of \(e\). The interaction energy is

\[
\frac U2\sum_i q_i^2+\sum_{i<j}V_{ij}q_iq_j+H_X ,
\]
\[
H_X=K\sum_{i\sigma\sigma'}L^\dagger_{i\sigma}H^\dagger_{i\sigma'}L_{i\sigma'}H_{i\sigma}.
\]

Here \(U\) is the charging energy, \(V_{ij}\) the Coulomb interaction between molecules and \(K\) the exchange integral; \(L_{i\sigma}\) and \(H_{i\sigma}\) remove an electron of spin \(\sigma\). The orbital energies are \(\varepsilon_L\) and \(\varepsilon_H\). Terms that change the total number of L electrons are left out, so a state with one electron-hole pair keeps one pair.

**One molecule without hopping.** For equal spins, reordering the operators in \(H_X\) gives \(-K\,n_{L\sigma}n_{H\sigma}\). The terms with unequal spins exchange the spins of an L and an H electron; they vanish when H is full.

- Anion: the extra electron has one H electron of its own spin, so the energy above the neutral molecule is \(\varepsilon_L-K+U/2\).
- Cation: there is no L electron, so the energy is \(-\varepsilon_H+U/2\).
- Excited neutral molecule: \(q=0\), so there is no charging energy. With parallel spins the exchange energy is \(-K\), and all three triplet states share it. The two antiparallel configurations have zero diagonal exchange energy, so their two eigenvalues add to zero. One belongs to the triplet, \(-K\); the singlet therefore has \(+K\).

A separated electron and hole thus cost

\[
\Delta=\varepsilon_L-\varepsilon_H-K+U,
\]

whereas the excited molecule costs

\[
E_T^{\rm loc}=\varepsilon_L-\varepsilon_H-K=\Delta-U,
\]
\[
E_S^{\rm loc}=\varepsilon_L-\varepsilon_H+K=\Delta-U+2K .
\]

Adding and removing an electron charges two molecules. Exciting one molecule charges none. Without hopping, this is the origin of the difference between the two costs; exchange reduces it for the singlet. On a chain, the attraction between an electron and a hole on different molecules adds to the binding.

With \(\Delta=3.30\), \(U=2.05\) and \(K=0.60\) eV, the local triplet lies at 1.25 eV and the local singlet at \(1.25+1.20=2.45\) eV.

**Free carriers.** The hopping terms are

\[
-t_e\sum_{i\sigma}(L^\dagger_{i+1,\sigma}L_{i\sigma}+{\rm h.c.})
+t_h\sum_{i\sigma}(H^\dagger_{i+1,\sigma}H_{i\sigma}+{\rm h.c.}).
\]

The second sign is positive because \(H^\dagger_{i+1}H_i=-H_iH^\dagger_{i+1}\), and \(H_i\) creates a hole: the hole then hops with amplitude \(-t_h\). Plane waves give the bands \(-2t_e\cos k\) and \(-2t_h\cos k\), with \(k\) in units of \(1/a\). For positive hoppings both minima are at \(k=0\), so

\[
E_g=\Delta-2t_e-2t_h .
\]

With \(t_e=0.07\) and \(t_h=0.08\) eV, \(E_g=3.30-0.14-0.16=3.00\) eV.

**The pair.** Let the electron be on molecule \(m\) and the hole on \(n\), with \(r=m-n\). At zero total momentum the amplitude depends on \(r\) alone. An electron hop changes \(r\) by one, and so does a hole hop, so their amplitudes add to \(t=t_e+t_h=0.15\) eV:

\[
(E-\Delta)\varphi_r=-W_r\varphi_r-t(\varphi_{r+1}+\varphi_{r-1}). \tag{1}
\]

At \(r=0\) the local energies found above give \(W_0=U-2K=0.85\) eV for the singlet and \(W_0=U=2.05\) eV for the triplet. At \(r\neq0\) the charges are \(-1\) and \(+1\), so \(W_r=V_r\) for both. With relative permittivity 3.5,

\[
V_r=\frac{e^2}{4\pi\epsilon_0\,(3.5)\,a|r|},\qquad
V_1=\frac{1.440}{3.5\times0.60}=0.686\ {\rm eV}.
\]

## A case small enough to do by hand

Close three molecules into a ring. Equation (1) then has three sites, \(r=0,1,2\), each a neighbour of the other two. The even combination of sites 1 and 2 has energy \(\Delta-V_1-t=2.464\) eV, because a hop also connects those two sites. It couples to \(r=0\) with strength \(-\sqrt2\,t=-0.212\) eV. For the singlet the two levels are 2.450 and 2.464 eV, and the lower eigenvalue is

\[
2.457-\sqrt{0.007^2+0.212^2}=2.245\ {\rm eV}.
\]

For the triplet the levels are 1.250 and 2.464 eV, which gives

\[
1.857-\sqrt{0.607^2+0.212^2}=1.214\ {\rm eV}.
\]

Diagonalizing the full many-electron Hamiltonian of this ring with five, six and seven electrons gives a transport gap of 3.000 eV, a lowest excitation of 1.214 eV and a bright onset of 2.245 eV. The pair equation agrees with these total energies.

The cause can be tested by setting \(U\), \(K\) and \(V\) to zero while holding \(\Delta\) at 3.30 eV, which requires a larger orbital spacing. The onset and the transport gap then both come out at 3.000 eV. The hopping is unchanged, so the difference came from the interactions.

## The long chain and its spectrum

On a long chain, equation (1) gives a singlet at 2.293 eV (0.0843 hartree), against a transport gap of 3.000 eV (0.1102 hartree). The binding energies are

\[
E_b^S=3.000-2.293=0.707\ {\rm eV},
\]
\[
E_b^T=3.000-1.217=1.783\ {\rm eV}.
\]

The lowest excitation of all is the triplet, more than 1 eV below the onset of singlet absorption. "The exciton binding energy" therefore needs a spin label.

What does light see? Its wavelength is long compared with \(a\), so it creates pairs at zero total momentum. Spin-orbit coupling is absent, so they are singlets. I take the transition dipole to come from the molecules themselves, which puts electron and hole on one molecule. Each singlet eigenstate then receives the share \(|\varphi_0|^2\) of the total squared transition dipole. The shares are:

- 0.632 in the lowest singlet,
- 0.361 in higher states still below \(E_g\),
- 0.007 above \(E_g\).

So the transport gap hardly shows in this spectrum: more than 99% of the strength lies below it.

The large middle share has a simple source. Keep only \(r=0\) and the even combination of \(r=\pm1\). Measured from \(\Delta\), their energies are \(-0.850\) and \(-0.686\) eV, and the coupling is again \(-0.212\) eV. The eigenvalues are

\[
-0.768\pm\sqrt{0.082^2+0.212^2}\approx-0.54,\ -1.00\ {\rm eV}.
\]

The lower state is at about 2.30 eV with a same-molecule share of 0.68; the upper is at about 2.76 eV with the remaining 0.32. On the full chain, hopping to larger separations lowers this upper level by about 0.07 eV, to 2.69 eV, and leaves it a share of 0.31. The neighbour configuration thus borrows absorption from the molecular excitation. A second absorption band below the transport gap is still not a band edge.

## The general statement

For fixed nuclei, in each spin class,

\[
E_x=E_g-E_b, \tag{2}
\]

where \(E_b\) is the energy needed to separate the pair of the lowest excitation into free carriers. Read as a definition of \(E_b\), equation (2) is an identity. It becomes a prediction when \(E_b\) is calculated independently. For the present class of models, with \(W_0>0\), \(W_r\ge0\), and \(W_r\) vanishing at large distance,

\[
E_b\ \ge\ \sqrt{W_0^2+4t^2}-2t\ >0,\qquad t=|t_e|+|t_h| . \tag{3}
\]

The optical onset is the lowest *bright* singlet. It equals \(E_g-E_b^S\) if the lowest singlet is bright, and otherwise lies higher.

**Proof for attraction on one molecule only.** Take positive hoppings first and set \(W_r=0\) for \(r\neq0\). A bound state must decay on both sides, so try \(\varphi_r=A x^{|r|}\) with \(0<x<1\). For \(r\neq0\), dividing equation (1) by \(Ax^{|r|}\) gives

\[
E-\Delta=-t\left(x+\frac1x\right).
\]

At \(r=0\) both neighbours have amplitude \(Ax\), so

\[
E-\Delta=-W_0-2tx .
\]

Equating the two expressions gives \(W_0=t(1/x-x)\), which has one solution in \(0<x<1\) for every \(W_0>0\). Since \((1/x+x)^2=(1/x-x)^2+4\),

\[
E=\Delta-\sqrt{W_0^2+4t^2}.
\]

Subtracting this from \(E_g=\Delta-2t\) gives the right side of (3). Normalization requires \(A^2(1+x^2)/(1-x^2)=1\), hence

\[
|\varphi_0|^2=\frac{1-x^2}{1+x^2}=\frac{1/x-x}{1/x+x}=\frac{W_0}{\sqrt{W_0^2+4t^2}} .
\]

**Adding the tail.** Use this normalized state as a trial state for the full attraction. Its mean energy is

\[
\Delta-\sqrt{W_0^2+4t^2}-\sum_{r\ne0}V_r|\varphi_r|^2 .
\]

The last term cannot raise the energy, and the true lowest energy is no higher than this mean. The free-pair edge is still \(\Delta-2t\), because the tail vanishes at large distance. This proves (3) for positive hoppings.

For the singlet the bound is \(\sqrt{0.85^2+0.30^2}-0.30=0.601\) eV, and the tail raises the binding to 0.707 eV. For the triplet the bound is 1.772 eV, close to the full 1.783 eV: its same-molecule level is far below the neighbour level, so the pair seldom leaves the molecule.

**Two limits.** For \(W_0\gg t\), the contact result tends to \(W_0-2t\): the pair sits on one molecule and gives up the band energy of both carriers. For \(W_0\ll t\), expanding the root gives \(E_b\simeq W_0^2/4t\). With attraction on one molecule only, the two gaps then approach each other, but in one dimension they do not meet until \(W_0\) vanishes. With the Coulomb tail of this chain they stay apart: about 0.50 eV of binding remains as \(W_0\to0\).

**Binding is not the mean attraction.** Multiply (1) by the real amplitude \(\varphi_r\), sum over \(r\), and subtract the result from \(E_g=\Delta-2t\):

\[
E_b=\sum_r W_r\varphi_r^2-2t\left(1-\sum_r\varphi_r\varphi_{r+1}\right).
\]

The last bracket is non-negative, since \(2\varphi_r\varphi_{r+1}\le\varphi_r^2+\varphi_{r+1}^2\). It is the kinetic cost of keeping the carriers together. For the singlet the mean attraction is 0.783 eV and the cost 0.075 eV, leaving 0.707 eV after rounding.

## When the lowest singlet is dark

Give the pair a total momentum \(Q\), in units of \(1/a\), by writing the amplitude as \(e^{iQn}\chi_{m-n}\). A hole hop now carries a phase, and the coefficient of \(\chi_{r-1}\) becomes \(-(t_e+t_he^{iQ})=-\tau e^{i\theta}\). Setting \(\chi_r=e^{i\theta r}\varphi_r\) removes the phase from both hopping terms. Equation (1) returns with \(t\) replaced by

\[
\tau(Q)=\sqrt{t_e^2+t_h^2+2t_et_h\cos Q}.
\]

The lowest state can be chosen with all \(\varphi_r\ge0\), since replacing amplitudes by their moduli cannot raise the hopping energy. Hence \(dE/d\tau=-2\sum_r\varphi_r\varphi_{r+1}\le0\), and the lowest pair has the largest \(\tau\). For hoppings of equal sign this is at \(Q=0\). For opposite signs it is at \(Q=\pi\), where \(\tau=|t_e|+|t_h|\). The free-carrier edge is then \(\Delta-2|t_e|-2|t_h|\), so the proof of (3) carries over.

Reverse the sign of \(t_h\) and hold everything else fixed. The transport gap stays at 3.000 eV and the lowest singlet at 2.293 eV, but that singlet is dark. Absorption starts at 2.449 eV. Subtracting this onset from the transport gap gives 0.551 eV, which is not the binding energy of the lowest singlet.

## Using the numbers for a real solid

The parameters are rough round values in the regime of an acene crystal such as tetracene, whose absorption starts near 2.4 eV and whose triplet lies near 1.2 eV, both rough figures. The inputs were chosen for that regime, so the similarity is no prediction. A real acene crystal has layers of molecules, not isolated chains. Adding a second stacking direction with the same spacing and hoppings, at fixed \(\Delta\), \(U\) and \(K\), lowers the transport gap to 2.70 eV and the singlet binding to 0.56 eV. This is the largest change in binding among the effects estimated here. Static disorder is not included.

Other changes, each made alone, leave the singlet binding of the chain at a similar size:

- Spreading each charge along a molecule 1.1 nm long gives 0.67 eV.
- Changing the permittivity of the tail to 3.0 or 4.0, with \(U\) and \(\Delta\) fixed, gives 0.76 or 0.68 eV.
- Nuclear relaxation lowers each free charge by an assumed 0.06 eV and the exciton by 0.10 eV, so the binding becomes \(0.707-0.12+0.10=0.69\) eV.
- Restoring the omitted term that excites two electrons together on a molecule, with the other parameters unchanged, raises the binding on the three-molecule ring by 0.06 eV.

Dipole transfer of the excitation between molecules brings a subtler change. For a transition dipole of 0.07 \(e\,\)nm, side-by-side molecules and no screening, the nearest-neighbour coupling is \(+0.033\) eV. Together with the couplings to farther molecules, which fall as the inverse cube of the distance, it raises the bright singlet to 2.339 eV. The lowest singlet moves to \(Q\approx0.6\), about 0.003 eV below the bright one. Positive transfer costs most at \(Q=0\), whereas carrier hopping favours \(Q=0\). With nearest-neighbour transfer alone, hopping wins and the minimum stays at \(Q=0\); the couplings to farther molecules move it. So even with hoppings of equal sign, onset and lowest singlet may differ slightly. If all these couplings are divided by the permittivity 3.5, the difference is far below 0.001 eV.

The distinction matters when energy levels are drawn for a device. Suppose the solid has an ionization energy of 5.40 eV. Its electron affinity, the depth of the free-electron level below vacuum, is \(5.40-3.00=2.40\) eV. Subtracting the optical onset instead gives \(5.40-2.293=3.107\) eV, which places the level too deep by the whole binding energy. At 300 K the thermal energy is 0.026 eV, so this error is about 27 times \(k_BT\). An optical onset can locate the free-electron level if the singlet binding energy is known separately and the onset is known to be the lowest singlet. In a real film the ionization energy, the onset and the binding energy must also refer to the same structure and the same degree of nuclear relaxation, and disorder limits how sharply each is defined.

The main values are collected in the numerical output below.

## Numbers as computed

```
INPUTS (rough, acene-crystal regime)
gap without hopping, delta: 3.300 eV
charging energy U: 2.050 eV
exchange integral K: 0.600 eV
electron hopping te: 0.070 eV
hole hopping th: 0.080 eV
molecular spacing: 0.600 nm
relative permittivity: 3.5 (no unit)
ionization energy of the solid: 5.400 eV
THREE-MOLECULE RING, many-electron energies
transport gap: 3.000 eV
lowest excitation (triplet): 1.214 eV
bright onset (singlet): 2.245 eV
interactions off: transport gap: 3.000 eV
interactions off: bright onset: 3.000 eV
LONG CHAIN
same-molecule attraction, singlet: 0.850 eV
neighbour attraction V1: 0.686 eV
transport gap: 3.000 eV
transport gap in hartree: 0.1102 hartree
singlet onset: 2.293 eV
singlet onset in hartree: 0.0843 hartree
singlet binding energy: 0.707 eV
singlet binding, contact attraction only: 0.601 eV
mean attraction in the singlet: 0.783 eV
kinetic cost of confinement: 0.075 eV
triplet energy: 1.217 eV
triplet binding energy: 1.783 eV
wavelength at singlet onset: 541 nm
wavelength at transport gap: 413 nm
probability on same molecule: 0.632 (= absorption share)
probability on nearest neighbours: 0.348 (no unit)
absorption share, higher states below gap: 0.361 (no unit)
absorption share above transport gap: 0.007 (no unit)
electron affinity from transport gap: 2.400 eV
electron affinity wrongly from onset: 3.107 eV
HOLE HOPPING OF OPPOSITE SIGN
lowest singlet (dark): 2.293 eV
bright onset: 2.449 eV
NEGLECTED EFFECTS
two stacking directions: transport gap: 2.700 eV
two stacking directions: binding: 0.563 eV
charge spread over 1.1 nm: binding: 0.675 eV
tail with permittivity 3.0: binding: 0.755 eV
tail with permittivity 4.0: binding: 0.680 eV
dipole transfer, 0.07 e nm: coupling: 0.0327 eV
dipole transfer: bright singlet: 2.3388 eV
dipole transfer: lowest singlet: 2.3361 eV
its momentum times spacing: 0.593 rad
input: relaxation energy per charge: 0.060 eV
input: relaxation energy of exciton: 0.100 eV
binding after nuclear relaxation: 0.687 eV
pair-excitation term: change of ring binding: 0.058 eV
thermal energy at 300 K: 0.0259 eV
binding over thermal energy: 27.4 (no unit)
```
